# Why Independent Speckles Give the Wrong Conductance Fluctuations of a Diffusive Wire

**Q:** I have a disordered wire with $N$ channels on each side, and I want the sample-to-sample spread of its conductance. Electrons are phase coherent and the temperature is zero, so $G=(2e^2/h)T$ with $T=\sum_{ab}T_{ab}$ and $T_{ab}=|t_{ab}|^2$. Each amplitude $t_{ab}$ sums many paths with random phases, so it is a complex Gaussian number, and its intensity obeys $\mathrm{var}\,T_{ab}=\langle T_{ab}\rangle^2$. The mean is $\langle T\rangle=N/x$, where $x=1+s$, $s=L/l$ and $l$ is the backscattering mean free path. I add $N^2$ independent speckles:

$$\mathrm{var}\,T=N^2\left(\frac{1}{Nx}\right)^2=\frac1{x^2}\approx\left(\frac lL\right)^2 .$$

A long wire should hardly fluctuate. What could be wrong with that?

**A:** The statistics of one speckle are fine to leading order. The addition is the trouble. The variance of a sum contains all covariances,

$$\mathrm{var}\,T=\sum_{ab}\sum_{a'b'}\left[\langle T_{ab}T_{a'b'}\rangle-\langle T_{ab}\rangle\langle T_{a'b'}\rangle\right],$$

and there are $N^4$ pairs, of which you kept $N^2$. Suppose a typical pair has a covariance $c$ relative to the squared mean $1/(Nx)^2$. Together such pairs contribute $cN^4/(Nx)^2=cg^2$, with $g=N/x$. A correlation $c\sim1/g^2$, far too small to notice in two speckles, contributes a number of order one.

**Q:** That shows it could matter, not that it does. Can the covariances be calculated?

**A:** Yes, if the channels are mixed isotropically at both ends: $t=u\sqrt\tau\,v$, with $u,v$ independent random unitary matrices and $\tau$ the diagonal matrix of transmission eigenvalues $\tau_n$. Consider the average of $t_{a_1b_1}t_{a_2b_2}t^*_{a_3b_3}t^*_{a_4b_4}$. As an operator on two copies of the row space, it commutes with every $U\otimes U$. It is therefore a multiple of the identity on the symmetric part and another multiple on the antisymmetric part, hence a combination of the identity and the swap. So row indices are paired in one of two ways, and column indices likewise. Exchanging the two factors $t^*$ leaves the average unchanged, so two coefficients remain: $p$ for equal row and column pairings, $q$ for different ones. Setting $a_3b_3=a_1b_1$ and $a_4b_4=a_2b_2$ gives

$$\langle T_{ab}T_{a'b'}\rangle=p(1+\delta_{aa'}\delta_{bb'})+q(\delta_{aa'}+\delta_{bb'}).$$

Let $T_k=\sum_n\tau_n^k$, so $T_1=T$. Summing over all indices yields the first equation below. The second follows from $T_2=\sum t_{ab}t^*_{a'b}t_{a'b'}t^*_{ab'}$, where the ever-present pairing has rows swapped and columns not, so $p$ and $q$ change places:

$$\langle T^2\rangle=(N^4+N^2)p+2N^3q,\qquad \langle T_2\rangle=2N^3p+(N^4+N^2)q.$$

The determinant is $N^4(N^2-1)^2$, and therefore

$$p=\frac{(N^2+1)\langle T^2\rangle-2N\langle T_2\rangle}{N^2(N^2-1)^2},\qquad
q=\frac{(N^2+1)\langle T_2\rangle-2N\langle T^2\rangle}{N^2(N^2-1)^2}.$$

**Q:** But $p$ contains $\langle T^2\rangle$, which is what I want to know. You have only rewritten the problem.

**A:** Correct. The variance must come from the eigenvalues, and we can follow them as the wire grows. Add a thin slice on the right. Let $R$ be the reflection matrix of the existing wire seen from the right, and $\rho$ that of the slice seen from the left. Waves bounce between them, so

$$\tilde t=t_s(1+R\rho+R\rho R\rho+\dots)t=t_s(1-R\rho)^{-1}t .$$

Flux conservation gives $t_s^\dagger t_s=1-\rho^\dagger\rho$ and $K\equiv tt^\dagger=1-RR^\dagger$. To second order in $\rho$, $\tilde t^\dagger\tilde t=t^\dagger(1+Y)t$ with

$$Y=R\rho+\rho^\dagger R^\dagger+\rho^\dagger(R^\dagger R-1)\rho+(R\rho R\rho+\text{h.c.}).$$

First take a wire without time-reversal symmetry, labelled $\beta=2$. The entries of $\rho$ are independent complex Gaussians with $\langle\rho_{ij}\rho^*_{kl}\rangle=(ds/N)\delta_{ik}\delta_{jl}$ and $\langle\rho_{ij}\rho_{kl}\rangle=0$. Each channel is then reflected with probability $ds$, which defines $l$. For any fixed matrix $A$, $\langle\rho^\dagger A\rho\rangle=\langle\rho A\rho^\dagger\rangle=(ds/N)\,\mathrm{Tr}A$ times the unit matrix.

Since $\tilde T=\mathrm{Tr}K(1+Y)$ and $\mathrm{Tr}(R^\dagger R-1)=-T$, the average change of $T$ is $-T^2ds/N$. The first-order change is $2\,\mathrm{Re}\,\mathrm{Tr}(KR\rho)$. Its mean square is

$$\frac{2ds}{N}\mathrm{Tr}(KRR^\dagger K)=\frac{2ds}{N}(T_2-T_3),$$

because $RR^\dagger=1-K$. Thus

$$N\frac{d\langle T\rangle}{ds}=-\langle T^2\rangle,\qquad
N\frac{d\langle T^2\rangle}{ds}=\langle-2T^3+2(T_2-T_3)\rangle .$$

**Q:** So I need $T_2$ and $T_3$ as well. Does this chain ever end?

**A:** At large $N$ it does. Expand $\tilde T_2=\mathrm{Tr}[K(1+Y)]^2$. The term $2\mathrm{Tr}K^2Y$ averages to $-2TT_2\,ds/N$. The term $\mathrm{Tr}KYKY$ has two equal cross terms, together

$$2\langle\mathrm{Tr}\,KR\rho K\rho^\dagger R^\dagger\rangle=\frac{2ds}{N}T\,\mathrm{Tr}(KRR^\dagger)=\frac{2ds}{N}T(T-T_2).$$

For $\tilde T_3$ we need $3\mathrm{Tr}K^3Y+3\mathrm{Tr}K^2YKY$. These give $-3TT_3$ and $3[T(T_2-T_3)+T_2(T-T_2)]$, each times $ds/N$. Hence

$$N\frac{d\langle T_2\rangle}{ds}=\langle2T^2-4TT_2\rangle,\quad
N\frac{d\langle T_3\rangle}{ds}=\langle6TT_2-6TT_3-3T_2^2\rangle .$$

The means are of order $N$ and the fluctuations of order one, so averages of products factorize to leading order. Put $m_k=\langle T_k\rangle/N$, with $m_k=1$ at $x=1$. Then $m_1'=-m_1^2$ gives $m_1=1/x$, your mean. Next, $m_2'+4m_2/x=2/x^2$ means $(x^4m_2)'=2x^2$, so

$$m_2=\frac{2}{3x}+\frac1{3x^4}.$$

Finally,

$$(x^6m_3)'=x^6\left(\frac{6m_2}{x}-3m_2^2\right)=\frac83x^4+\frac23x-\frac1{3x^2},$$

$$m_3=\frac8{15x}+\frac1{3x^4}-\frac1{5x^6}+\frac1{3x^7},$$

where $m_3(1)=1$ fixed the integration constant at $-1/5$.

**Q:** And the variance itself?

**A:** Let $V=\mathrm{var}\,T$ and $T=\langle T\rangle+\delta$. From $dV=d\langle T^2\rangle-2\langle T\rangle d\langle T\rangle$,

$$N\frac{dV}{ds}=-2\left(\langle T^3\rangle-\langle T\rangle\langle T^2\rangle\right)+2\langle T_2-T_3\rangle .$$

The bracket is $2\langle T\rangle V+\langle\delta^3\rangle$. The last piece lacks the factor $\langle T\rangle\sim N$ and drops out at leading order. So

$$\frac{dV}{ds}=-\frac4xV+2(m_2-m_3),\qquad m_2-m_3=\frac2{15x}+\frac1{5x^6}-\frac1{3x^7}.$$

Multiplying by $x^4$,

$$(x^4V)'=\frac{4x^3}{15}+\frac2{5x^2}-\frac2{3x^3}
\;\Rightarrow\;x^4V=\frac{x^4}{15}-\frac2{5x}+\frac1{3x^2}.$$

The integration constant vanishes because $V=0$ at $x=1$ and $\frac1{15}-\frac25+\frac13=0$. With $6x-5=1+6s$,

$$V=\frac1{15}\left[1-\frac{1+6s}{(1+s)^6}\right].$$

For $1\ll s\ll N$ this is $1/15$, independent of length, of $N$ and of $l$. The equation shows why: disorder feeds in variance at a rate proportional to $1/x$, and existing variance relaxes at a rate also proportional to $1/x$. The length cancels in their balance.

**Q:** My wire is in zero magnetic field. Does time-reversal symmetry change this?

**A:** It doubles the variance at leading order in $1/N$. For $\beta=1$ the reflection matrices are symmetric, and

$$\langle\rho_{ij}\rho^*_{kl}\rangle=\frac{ds}{N+1}(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}).$$

The matrix $KR=R-RR^\dagger R$ is symmetric too, so both pairings contribute equally to the noise, which becomes $4(T_2-T_3)$. In the drift, $\langle\rho^\dagger A\rho\rangle\propto\mathrm{Tr}A+A^{\mathsf T}$. With $A=R^\dagger R-1$ one has $A^{\mathsf T}=-K$, and

$$(N+1)\frac{d\langle T\rangle}{ds}=-\langle T^2+T_2\rangle .$$

The second pairing has one trace fewer, so it leaves $m_2$, $m_3$ and the relaxation of $V$ unchanged at leading order. Both symmetry classes are covered by

$$V=\frac2{15\beta}\left[1-\frac{1+6s}{(1+s)^6}\right].$$

The extra drift also shifts the mean. Put $\langle T\rangle=N/x+\delta_1$ and expand $1/(N+1)\approx1/N-1/N^2$:

$$\delta_1'+\frac2x\delta_1=\frac1{x^2}-m_2
\;\Rightarrow\;x^2\delta_1=x-\frac{x^2}3+\frac1{3x}-1=-\frac{(x-1)^3}{3x},$$

so $\delta_1=-\frac13(s/x)^3$, the weak-localization correction.

**Q:** Now return to the speckles. Which correlations supply what my sum missed?

**A:** Sort the pairs into three classes and write $\mu=\langle T\rangle/N^2$. The variance carried by each class is

- same speckle: $N^2(2p+2q-\mu^2)\to m_1^2$;
- one shared channel: $2N^2(N-1)(p+q-\mu^2)\to2m_2-4m_1^2$;
- no shared channel: $N^2(N-1)^2(p-\mu^2)\to V-2m_2+3m_1^2$.

The limits are for large $N$ at fixed $x$. They use $N^3q\to m_2-2m_1^2$ and

$$N^4p\approx\left(1+\frac3{N^2}\right)\langle T^2\rangle-\frac2N\langle T_2\rangle .$$

The three limits add up to $V$. For a long wire they scale as $1/x^2$, $4/(3x)$ and $2/(15\beta)$.

Your sum is the first class. Speckles sharing a channel have a relative covariance $(m_2/m_1^2-2)/N\approx2/(3g)$. It is the stronger long-range correlation, yet its total fades as $l/L$. In the long-wire limit the length-independent value rests on pairs with no channel in common, whose relative covariance is about $V/g^2$.

Take $N=10^5$, $L/l=100$ and $\beta=1$, where $\langle T\rangle=990$. The relative covariances are $6.5\times10^{-4}$ and $1.2\times10^{-7}$. The squared mean speckle is $(990/10^{10})^2=9.8\times10^{-15}$. Multiplying by the numbers of pairs,

$$2\times10^{15}\times6.5\times10^{-4}\times9.8\times10^{-15}\approx0.013,$$
$$10^{20}\times1.2\times10^{-7}\times9.8\times10^{-15}\approx0.12 .$$

Your class gives $10^{-4}$. The weakest correlation carries most of the variance.

**Q:** My own wire is much shorter: a GaAs electron gas 460 nm wide and 1000 nm long, with density $7\times10^{11}$ cm$^{-2}$ and mobility 8000 cm$^2$/Vs. What do I get?

**A:** Those are rough typical values for a low-mobility gas. The Fermi wave number is 0.21 nm$^{-1}$, so $k_FW/\pi$ gives $N=30$. The transport mean free path $\hbar k_F\mu/e$, with $\mu$ here the mobility, is 110 nm. Matching $(2e^2/h)Nl/L$ to the Drude conductance in two dimensions gives $l=\pi/2$ times that, or 173 nm. Then $s=5.77$ and $x=6.77$.

The mean is $\langle T\rangle=4.44-0.21=4.23$, or 328 µS with $2e^2/h=77.5$ µS. Your rule gives $V=1/x^2=0.022$ and an rms fluctuation of $77.5\sqrt{0.022}\approx11$ µS. The formula gives $V=0.133$ and $77.5\sqrt{0.133}\approx28$ µS.

**Q:** With $N=30$ I would not trust a large-$N$ expansion blindly. And can you show that correlations are to blame, rather than odd single-speckle statistics?

**A:** Both questions can be put to a different model: 30 thin sheets of random potential coupling all channels, with random free-propagation phases between them, at this $N$ and $s$. The numerical output below gives the results for 1200 wires in each symmetry class. For $\beta=1$ the variance is $0.127\pm0.005$, against 0.133 from the formula. A gap of this size is expected: the next order in $1/N$ lowers the $\beta=1$ value by about 0.006 at this $N$ and $s$, to 0.128 or 27.7 µS, while for $\beta=2$ that order vanishes. For $\beta=2$ it is $0.067\pm0.003$, against 0.067. With 15 sheets the $\beta=1$ value is 0.005 higher, no more than the statistical error.

Now permute each $T_{ab}$ separately among the 1200 wires. Each speckle keeps its full set of values, and its link to the others is cut. For $\beta=1$ the variance of the sum falls from 0.127 to 0.022, your answer. The correlations are responsible.

**Q:** Then in my wire, too, the excess comes from speckles with no common channel?

**A:** No. The simulated $\beta=1$ classes are 0.023, 0.102 and 0.002, in the order above. At $x=6.77$ the $l/L$ term is still large, and it supplies most of the variance. For $\beta=2$ they are 0.025, 0.101 and $-0.060$: the last class is negative, since $V$ has halved while $2m_2-3m_1^2$ has not. The total keeps its universal value while its division changes with length. For $\beta=1$ at large $N$, the class without a shared channel carries 0.037 at $L/l=10$, 0.120 at 100 and 0.132 at 1000, out of 0.133 each time.

The division also presumes isotropic mixing at the ends, which I applied to the simulated wires. The total does not depend on it, because $u$ and $v$ drop out of $T=\sum_n\tau_n$.

**Q:** Should I expect 28 µS in the laboratory?

**A:** Take it as the scale for a coherent wire with weak spin-orbit coupling, compared across impurity arrangements at fixed density and geometry. At 20 mK the thermal energy is 1.7 µeV, which is 0.13 of $\hbar D/L^2$, so thermal averaging should be modest. For dephasing, thermal voltage noise gives $L_\phi\approx1.9$ µm from the order-of-magnitude condition $2e^2k_BT_{\rm el}L_\phi^3=\hbar^2D\sigma W$, where $T_{\rm el}$ is the electron temperature and $\sigma$ the sheet conductivity. The lowest diffusion mode decays at the rate $\pi^2D/L^2$. Adding a dephasing rate $D/L_\phi^2$ to every mode lowers the variance by about 5% and the rms value by about 3%. This is a generous estimate for voltage noise in a wire shorter than $L_\phi$. It assumes the electrons really reach 20 mK and that nothing else dephases them.

The wire is also not very narrow. If each diffusion mode is weighted by its inverse squared decay rate, the first transverse mode has 0.03 of the weight of the lowest longitudinal one. Summed over all modes, the transverse ones raise the variance by about 6% and the rms value by about 3%. For a rough Rashba coefficient of 0.3 meV nm, the spin turns by one radian over 1.9 µm. In a narrow wire most of this rotation is undone when an electron retraces its way, so the effect on the variance is negligible. In the diffusion-mode picture it stays below 1% up to 1 meV nm and reaches 10% near 2 meV nm, beyond which the wire leaves this model. Dresselhaus coupling, of similar size in GaAs, is not included in this estimate.

A magnetic field removes time-reversal symmetry on a scale set by one flux quantum $h/e$ through the wire, here 9 mT. Well above it, provided the orbits are not otherwise bent, the quasi-one-dimensional formula predicts that the rms value drops by $\sqrt2$, to about 20 µS. For a wire this short and wide, with few channels, take that factor as a guide rather than an exact figure. The finite-$N$ correction turns it into about 1.38, and the approach is slow: in the diffusion-mode picture about 40% of the time-reversal part of the variance survives at 9 mT and about 7% at 50 mT.

Finally, do not lengthen the wire without limit. The derivation needs $g=N/x\gg1$. When $L$ approaches $Nl$, the rms fluctuation of $T$ reaches a third to a half of its mean, the factorization fails, and the derivation no longer supports the universal value.

## Calculated quantities

```
largest error of slice rates: 8.7e-07
largest error of closed forms: 3.6e-12
GaAs wire, rough typical inputs:
density 7.0e+11 cm^-2, mobility 8000 cm2/Vs
width 460 nm, length 1000 nm, T 20 mK
Fermi wave number 0.2097 1/nm, channels N = 30
transport mean free path 110.4 nm
backscattering mean free path l 173.5 nm
s = L/l = 5.765, x = 1+s = 6.765
2e^2/h = 77.481 uS
classical N/x = 4.435, shift -0.206
mean conductance, beta=1: 327.6 uS
var T: naive 1/x^2 0.0219, formula beta=1 0.1333
rms G: naive 11.45 uS, formula 28.29 uS
simulated wires (1200 each, 30 sheets):
beta=1: mean T 4.231, theory 4.228
  var T 0.1271 +- 0.0052, theory 0.1333
  var T after permuting speckles 0.0223
  measured  same 0.0234, one shared 0.1015, none 0.0022
  Haar rule same 0.0233, one shared 0.1000, none 0.0037
  unmixed   same 0.0237, one shared 0.1050, none -0.0016
beta=2: mean T 4.430, theory 4.435
  var T 0.0668 +- 0.0027, theory 0.0666
  var T after permuting speckles 0.0262
  measured  same 0.0252, one shared 0.1013, none -0.0597
  Haar rule same 0.0253, one shared 0.1020, none -0.0606
  unmixed   same 0.0253, one shared 0.1013, none -0.0598
m2, beta=2: simulated 0.0985, formula 0.0987
15 sheets, beta=1: mean T 4.249, var T 0.1325
shift 15 to 30 sheets: mean -0.019, var -0.0054
large N, beta=1: L/l, same, one shared, none, total
      10 8.264e-03 0.08820 0.03686 0.13333
     100 9.803e-05 0.01281 0.12043 0.13333
    1000 9.980e-07 0.00133 0.13200 0.13333
N=1e5, L/l=100: mean T 990.1; relative covariances:
  same 1.0013, one shared 6.53e-04, none 1.23e-07
neglected effects in the GaAs wire:
diffusion constant 200.1 cm2/s
thermal energy 1.72 ueV, hbar D/L^2 13.17 ueV
ratio of these energies 0.131
voltage-noise dephasing length 1864 nm, (L/L_phi)^3 = 0.154
lowest transverse mode weight 0.031
spin precession length 1896 nm (Rashba 0.30 meV nm, rough)
field of one flux quantum h/e in the wire 8.99 mT
```
